Appendix A. Barrier height and oxide mass from the escape rates of a Δ4 ladder

A.1 Model and conventions

Electrons of an inversion layer occupy z > 0, the oxide fills −t < z < 0, and the gate lies at z < −t. The model is one-dimensional and uses effective masses: m_z in the semiconductor, m_ox in the oxide and m_g in the gate. Both ψ and (1/m) dψ/dz are continuous at the two interfaces. The Δ4 ladder is the set of levels i = 1, 2, 3, … of the fourfold valleys, with an assumed mass m_z = 0.19 m₀, where m₀ is the free-electron mass.

Energies are measured from the band edge at z = 0⁺. The potential energy V(z) in the semiconductor rises with z, and q > 0 is the elementary charge. The local field is F(z) = (1/q) dV/dz, and ⟨F⟩_i is its average over level i for z > 0, so that the step at the interface is not included. The oxide barrier is rectangular with its top at Φ. For level i

U_i = Φ − E_i,  κ_i = √(2 m_ox U_i)/ħ,  u_i = ħκ_i/m_ox.  (A1)

The gate velocity v_i = ħk_i/m_g is taken at the energy of level i, with k_i the wave number in the gate. The escape rate Γ_i = 1/τ_i is the probability flux into the gate for one electron in level i. Scattering is left out.

A.2 The data

The following values were made for this exercise with the hard-wall model derived below, and then rounded. They stand for the output of a calculation of level energies and escape rates.

Spacing E₂ − E₁ = D: 53.7 meV
Spacing E₃ − E₁: 97.6 meV
Standard uncertainty of each spacing: 0.2 meV
Rate Γ₁ at t_a = 1.0 nm: Γ_a = 5.07 × 10⁸ s⁻¹
Rate Γ₁ at t_b = 2.0 nm: Γ_b = 1.14 × 10⁴ s⁻¹
Rate Γ₂ at t_b: 1.41 × 10⁴ s⁻¹
Standard uncertainty of each rate: 1 percent

The errors are independent. The potential in the semiconductor and the alignment of the gate with the levels are the same for both thicknesses. The gate velocity at level 1 is an assumed parameter, v₁ = 10⁶ m/s, and the gate has a parabolic band with an assumed mass m_g = m₀. The field, the barrier height Φ and the oxide mass m_ox are sought. The rate Γ₂ is set aside as a check.

A.3 The force theorem at the interface

For a real bound state ψ_i the Schrödinger equation in the semiconductor gives

d/dz [ (ħ²/2m_z) ψ_i′² + (E_i − V) ψ_i² ] = −(dV/dz) ψ_i².  (A2)

The terms with ψ_i″ and with (E_i − V)ψ_iψ_i′ cancel. Integration from 0 to ∞, with V(0⁺) = 0 and the state normalized in the well, yields

(ħ²/2m_z) ψ_i′(0)² + E_i ψ_i(0)² = q⟨F⟩_i.  (A3)

For a thick barrier the state decays in the oxide as ψ_i(0) exp(κ_i z). The matching condition at z = 0 is then

ψ_i(0) = λ_i ψ_i′(0),  λ_i = m_ox/(m_z κ_i).  (A4)

The second term of (A3) is therefore smaller than the first by the ratio

η_i = 2m_z E_i λ_i²/ħ² = (m_ox/m_z)(E_i/U_i).  (A5)

A nearly hard wall means that λ_i is small against the length over which ψ_i varies in the well. To leading order

(ħ²/2m_z) ψ_i′(0)² = q⟨F⟩_i.  (A6)

A.4 The escape rate

The tail ψ_i(0) exp(κ_i z) reaches the gate with amplitude ψ_i(0) exp(−κ_i t). Relative to this amplitude, the wave near z = −t is

oxide: exp[κ_i(z + t)] + r exp[−κ_i(z + t)],
gate: b exp[−ik_i(z + t)].

The gate wave runs towards negative z, away from the oxide. Continuity requires

1 + r = b,  u_i(1 − r) = −i v_i b.  (A7)

Adding the first condition to the second divided by u_i gives b = 2/(1 − i v_i/u_i), hence |b|² = 4u_i²/(u_i² + v_i²). The flux into the gate is

Γ_i = v_i |b|² ψ_i(0)² exp(−2κ_i t).  (A8)

By (A4) and (A6), ψ_i(0)² = ħ²ψ_i′(0)²/(m_z²u_i²) = 2q⟨F⟩_i/(m_z u_i²). The factor u_i² cancels, and

Γ_i = (8q⟨F⟩_i/m_z) · v_i/(v_i² + u_i²) · exp(−2κ_i t).  (A9)

This is the leading order in exp(−2κ_i t) and in the softness of the wall.

A.5 The triangular well

For V = qFz with a uniform field F, the average ⟨F⟩_i equals F for every level. The factor 8q⟨F⟩_i/m_z is then common to the whole ladder, and the levels differ through v_i, u_i and κ_i. With a hard wall the states are Airy functions, and

E_i = a_i ε,  ε = (ħ²q²F²/2m_z)^(1/3),  Ai(−a_i) = 0.  (A10)

The first three roots are a₁ = 2.338, a₂ = 4.088 and a₃ = 5.521.

The third level tests the premise of a uniform field. From the first spacing, (A10) predicts E₃ − E₁ = D(a₃ − a₁)/(a₂ − a₁) = 97.7 meV, which differs from the datum by less than the uncertainty of one spacing.

A.6 Inversion

Step 1, the field. The spacing gives ε = D/(a₂ − a₁) = 30.7 meV. Solving (A10) for the field,

F = ε^(3/2) √(2m_z)/(ħq) = 12.0 V/µm.  (A11)

The common factor is G = 8qF/m_z = 8.89 × 10¹⁹ m/s². The lowest level lies at E₁ = a₁ε = 71.8 meV.

Step 2, the decay constant. The prefactor of level 1 does not depend on t, so it drops out of the ratio of the two rates:

κ₁ = ln(Γ_a/Γ_b)/[2(t_b − t_a)] = 5.35 nm⁻¹.  (A12)

This fixes the product m_ox U₁ = ħ²κ₁²/2, but neither factor by itself.

Step 3, the prefactor. Extrapolation to t = 0 gives

P = Γ_a exp(2κ₁t_a) = 2.25 × 10¹³ s⁻¹.  (A13)

P is the coefficient of the exponential in (A9), not the rate of a device without oxide.

Step 4, the barrier velocity. Setting P = G v₁/(v₁² + u₁²) and solving for u₁,

u₁ = √[v₁(G/P − v₁)] = 1.72 × 10⁶ m/s.  (A14)

A positive solution requires P < G/v₁, which these data satisfy, and it is then the one positive solution.

Step 5, mass and height. The definitions (A1) give m_ox = ħκ₁/u₁ and U₁ = m_ox u₁²/2 = ħκ₁u₁/2. Thus

m_ox = 0.361 m₀,
U₁ = 3.02 eV,
Φ = U₁ + E₁ = 3.09 eV.  (A15)

The absolute rate has separated the two factors that the slope leaves joined.

A.7 How errors carry through

Small errors are followed to first order through relative changes, written δln. From (A11), δln F = (3/2) δln D, and G changes by the same fraction. With Λ = ln(Γ_a/Γ_b), (A12) gives

δln κ₁ = (δln Γ_a − δln Γ_b)/Λ.  (A16)

Inserting (A12) into (A13) gives

δln P = p_a δln Γ_a − p_b δln Γ_b,
p_a = t_b/(t_b − t_a),  p_b = t_a/(t_b − t_a).  (A17)

Differentiation of u₁² = v₁(G/P − v₁) at fixed v₁, with G/P = (v₁² + u₁²)/v₁, leads to

δln u₁ = s[(3/2) δln D − δln P],  s = (1 + v₁²/u₁²)/2.  (A18)

Here s = 0.670. Since U₁ is proportional to κ₁u₁ and m_ox to κ₁/u₁,

δln U₁ = (1/Λ − s p_a) δln Γ_a + (s p_b − 1/Λ) δln Γ_b + (3s/2) δln D,
δln m_ox = (1/Λ + s p_a) δln Γ_a − (1/Λ + s p_b) δln Γ_b − (3s/2) δln D.  (A19)

The coefficients of δln Γ_a and δln Γ_b in the first line are −1.25 and 0.576. For the height above the band edge, δΦ = U₁ δln U₁ + E₁ δln D. The two contributions of D are added before squaring, because they come from the same datum. Independent errors then add in quadrature, with these standard uncertainties:

F: 0.56 percent
κ₁: 0.13 percent
P: 2.2 percent
m_ox: 1.7 percent, or 0.0060 m₀
Φ: 0.043 eV

The rate at the thinner oxide contributes most to the uncertainty of U₁. The product m_ox U₁ has a relative uncertainty of 0.26 percent, smaller than that of either factor, because the error of u₁ cancels in it.

Two systematic errors follow from the same relations. First, a change of the assumed gate velocity gives

δln u₁ = (1/2)(1 − v₁²/u₁²) δln v₁.  (A20)

The coefficient is 0.330, so U₁ moves in the direction of v₁ and m_ox in the opposite direction.

Second, let both true thicknesses exceed the stated ones by δ. Their difference, and with it κ₁, is unchanged, but ln P rises by 2κ₁δ. To first order

δln U₁ = −2sκ₁δ,  δln m_ox = +2sκ₁δ.  (A21)

For an assumed offset δ = 0.01 nm the magnitude is 7.2 percent. This exceeds the uncertainty of U₁ that comes from the rates and the spacing.

A.8 Check with the second level

No parameter is left free for level 2. Its barrier is U₂ = U₁ − D, hence κ₂ = √(2m_ox U₂)/ħ = 5.30 nm⁻¹ and u₂ = ħκ₂/m_ox. The parabolic gate band gives v₂ = √(v₁² + 2D/m_g). The prefactors of the two levels have the ratio

[v₂/(v₂² + u₂²)]/[v₁/(v₁² + u₁²)] = 1.02.  (A22)

The exponential changes by exp[2(κ₁ − κ₂)t_b] = 1.21, which is the larger change. The prefactor is thus nearly common to these two levels, and their rates differ mainly through the barrier that each one sees.

Equation (A9) predicts Γ₂ = 1.40 × 10⁴ s⁻¹ at t_b. The datum differs from this by less than its standard uncertainty. The check tests the consistency of the data with the model, including the assumed gate velocity and mass.

A.9 Premises tested with the inferred values

At the thinner oxide exp(−2κ₁t_a) = 2.2 × 10⁻⁵, so the expansion for a thick barrier has a small parameter. For the wall, the length λ₁ = 0.355 nm is compared with the Airy length ℓ = ε/(qF) = 2.56 nm. Their ratio is 0.139, and the term dropped from (A3) is η₁ = 0.045 of the term kept. The inferred mass and height are parameters of the leading-order model with a uniform field in the well, a rectangular barrier and the assumed gate. The uncertainties in A.7 describe errors of the data within that model and do not include the softness of the wall.